**Slope matching in a d channel: LAPW against APW+lo in a muffin-tin model**

With u the normalized radial solution at E_l, u̇ = ∂u/∂E, N = ⟨u̇|u̇⟩, γ = u̇(R)/u(R) and D the logarithmic derivative at the sphere radius R, an LAPW a u + b u̇ has b = (R/2)u j(D_u − D_j), and forcing the local-orbital amplitude from its optimum c* to the slope-matched value B costs κ(B − c*)² with κ = −γ − ε(γ² + N), ε = E − E_l. The model is the lowest xy level at Γ of a simple cubic lattice (8 bohr, R = 2 bohr, V = −17(1 − r²/R²)⁴ Ha), referred to a plane-wave diagonalization. The program asserts the radial data and dD/dE against a 40-digit series, the Wronskian against its exact value, the matching formulas against a linear solve, the equality of the gradient and Laplacian LAPW matrices, and the ordering E(APW+lo) ≤ E(LAPW) at every shell. It also asserts the penalty identity, the slope jump, the constraint equation for the LAPW level, b = 0 for V = 0, and that the d channel gives most of the gain with or without the local orbital. The output shows a u̇ fraction of at most 0.30 at the tabulated KR, while the u amplitude falls to 17% of its APW value at KR = 1. At RK_max = 6.48 the gap is 12.41 mHa against the bound 12.44 mHa. The saving in RK_max is 0.97, 0.45 and 0.63 at 10, 1 and 0.1 mHa, so of these three tolerances only the loosest gives about one unit here.

## Numerical check

```python
# Why APW+lo needs a lower R*Kmax than LAPW (Hartree atomic units).
# u = normalized radial solution at El, ud = du/dE, N = <ud|ud>, D_f = R f'/f, gam = ud(R)/u(R).
# Under test: LAPW = a u + b ud with b = (R/2) u j (D_u-D_j), a = (R/2) ud j (D_j-D_ud);
# APW has a0 = j/u; lo = ud - gam u; forcing the lo amplitude from its optimum c* to the
# slope-matched B costs kap (B-c*)^2, kap = -gam - eps (gam^2+N), eps = E-El;
# E(APW+lo) <= E(LAPW); E(LAPW) is a root of sum_n (w.x_n)^2/(E_n-E).
# Model: simple cubic, V = -V0 (1-r^2/R^2)^4 in the sphere, 0 outside, xy level at Gamma.
# Cutoffs NAUG, NPW are |K|^2 in units of (2 pi/a)^2.
import numpy as np, mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn, lpmv, gammaln
from scipy.constants import physical_constants
eV = physical_constants['Hartree energy in eV'][0]
alat, R, V0, LMAX, NAUG, NPW = 8.0, 2.0, 17.0, 22, 58, 400
Om, g0 = alat**3, 2*np.pi/alat
xg, wg = np.polynomial.legendre.leggauss(120)
r = R*(xg+1)/2; wr = wg*R/2*r**2
pot = lambda x, v0: -v0*(1-(x/R)**2)**4

def radial(l, E, v0=V0):
    def f(x, y):
        q = 2*(pot(x, v0)-E); s = (2*l+2)/x
        return [y[1], q*y[0]-s*y[1], y[3], q*y[2]-2*y[0]-s*y[3]]
    r0 = 1e-5; t = np.append(r, R)
    y = solve_ivp(f, (r0, R), [1, 2*(-v0-E)*r0/(2*l+3), 0, -2*r0/(2*l+3)], t_eval=t,
                  method='DOP853', rtol=1e-12, atol=1e-14, max_step=0.02).y
    p = (t/R)**l
    u, up, d, dp = p*y[0], p*(y[1]+l*y[0]/t), p*y[2], p*(y[3]+l*y[2]/t)
    nrm = np.sum(wr*u[:-1]**2); ov = np.sum(wr*u[:-1]*d[:-1])/nrm
    d, dp = (d-ov*u)/nrm**.5, (dp-ov*up)/nrm**.5; u, up = u/nrm**.5, up/nrm**.5
    F, G = np.array([u[:-1], d[:-1]]), np.array([up[:-1], dp[:-1]])
    h = 0.5*(G*wr)@G.T + (F*wr*(l*(l+1)/(2*r**2)+pot(r, v0)))@F.T
    s = (F*wr)@F.T
    return dict(u=u[-1], up=up[-1], ud=d[-1], udp=dp[-1], N=s[1, 1], h=h, s=s, grid=u)

def match(rd, l, K):   # value and slope matching by a linear solve
    M = np.array([[rd['u'], rd['ud']], [rd['up'], rd['udp']]])
    return np.linalg.solve(M, np.array([jn(l, K*R), K*jn(l, K*R, True)]))

# symmetrized plane waves of xy type
mx = int(NPW**.5)+1
reps = [(x, y, z) for x in range(1, mx) for y in range(1, x+1) for z in range(mx)
        if x*x+y*y+z*z <= NPW]
reps = np.array(sorted(reps, key=lambda k: k[0]**2+k[1]**2+k[2]**2))
n2 = (reps**2).sum(1)
mult = 16/np.where(reps[:, 0] == reps[:, 1], 2, 1)/np.where(reps[:, 2] == 0, 2, 1)
ops = [(sw, sx, sy, sz) for sw in (0, 1) for sx in (1, -1) for sy in (1, -1) for sz in (1, -1)]
def symmat(m, fun):
    k = reps[:m]; M = np.zeros((m, m)); nsum = n2[:m, None]+n2[None, :m]
    for sw, sx, sy, sz in ops:
        dot = k@((k[:, [1, 0, 2]] if sw else k)*np.array([sx, sy, sz])).T
        M += sx*sy*fun(nsum-2*dot, dot)
    return M*np.sqrt(np.outer(mult[:m], mult[:m]))/16
q = g0*np.sqrt(np.arange(4*NPW+1))
Vq = 4*np.pi/Om*(jn(0, np.outer(q, r))@(wr*pot(r, V0)))
Hpw = symmat(len(reps), lambda n, d: Vq[n]) + np.diag(0.5*g0**2*n2)
def pw_level(ncut):
    mm = int(np.sum(n2 <= ncut))
    return eigh(Hpw[:mm, :mm], eigvals_only=True, subset_by_index=[0, 0])[0]
cuts = (200, 260, 330, NPW)
Epw = [pw_level(nc) for nc in cuts]; Eref = Epw[-1]
print(f"a = {alat} bohr, R = {R} bohr, V0 = {V0} Ha, lmax = {LMAX}")
print("plane-wave level above the reference [microHa]: " + ", ".join(
    f"{1e6*(e-Eref):.3f} at R*K = {R*g0*nc**.5:.1f}" for nc, e in zip(cuts[:-1], Epw[:-1])))
assert np.all(np.diff(Epw) < 1e-10)
assert abs(Epw[-2]-Eref) < 5e-6
El = round(Eref, 3)

# radial data and independent check by a 40-digit series with differences in E
rad = {l: radial(l, El) for l in range(2, LMAX+1, 2)}
d2 = rad[2]; u, ud, N = d2['u'], d2['ud'], d2['N']
Du, Dud, gam = R*d2['up']/u, R*d2['udp']/ud, ud/u
mp.mp.dps = 40; NT = 140
def ip(c, e): return R**3*mp.fsum(c[i]*e[k]/(2*i+2*k+7) for i in range(NT) for k in range(NT))
def series(E):
    co = [-V0-E, 4*V0, -6*V0, 4*V0, -V0]; c = [mp.mpf(1)]
    for n in range(1, NT):
        c.append(2*R*R*mp.fsum(co[k]*c[n-1-k] for k in range(min(5, n)))/(2*n*(2*n+5)))
    s = mp.sqrt(ip(c, c)); return [x/s for x in c]
Dser = lambda c: mp.fsum((2+2*i)*x for i, x in enumerate(c))/mp.fsum(c)
hE = mp.mpf('1e-8'); cp, cm = series(mp.mpf(El)+hE), series(mp.mpf(El)-hE)
cd = [(x-y)/(2*hE) for x, y in zip(cp, cm)]
assert abs(float(mp.fsum(cp)+mp.fsum(cm))/2/u-1) < 1e-7 and abs(float(mp.fsum(cd))/ud-1) < 1e-7
assert abs(float(ip(cd, cd))/N-1) < 1e-7
Ddot = float((Dser(cp)-Dser(cm))/(2*hE))
assert abs(Ddot/(-2/(R*u*u))-1) < 1e-7
for rd in rad.values():
    assert abs(R*R*(rd['ud']*rd['up']-rd['u']*rd['udp'])-2) < 1e-7
assert np.all(d2['grid'] > 0)
e1 = El
while radial(2, e1+0.1)['u'] > 0: e1 += 0.1
ED = brentq(lambda E: radial(2, E)['u'], e1, e1+0.1, xtol=1e-10)
lo = np.array([-gam, 1.0]); Elo = lo@d2['h']@lo/(lo@d2['s']@lo)
assert abs(Elo-(El-gam/(gam**2+N))) < 1e-7 and El < ED <= Elo and gam < 0
Kf = 1.2; assert abs(match(radial(2, Kf**2/2, 0.0), 2, Kf)[1]) < 1e-8
print(f"plane-wave reference E = {Eref:.6f} Ha = {Eref*eV:.4f} eV at R*K = {R*g0*NPW**.5:.1f}; El = {El:.3f} Ha")
print(f"u(R) = {u:.5f} bohr^-3/2, udot(R) = {ud:.5f} bohr^-3/2/Ha, N = {N:.5f} Ha^-2, N^-1/2 = {N**-.5:.4f} Ha")
print(f"D_u = {Du:.4f}, D_udot = {Dud:.4f}, dD/dE = {Ddot:.3f} 1/Ha, R u^2/2 = {R*u*u/2:.5f} Ha, gamma = {gam:.4f} 1/Ha")
print(f"E_Dirichlet = {ED:.5f} Ha, E_lo = {Elo:.5f} Ha")
xmax = brentq(lambda x: jn(2, x, True), 2, 5)
x0 = brentq(lambda x: x*jn(2, x, True)-Du*jn(2, x), 3, 5.76)
xm3 = brentq(lambda x: x*jn(2, x, True)+3*jn(2, x), 3, 5.76)
assert abs(jn(1, xm3)) < 1e-10
print(f"KR: max of j2 {xmax:.3f}, D_j=-3 at {xm3:.3f}, D_j=D_u at {x0:.3f}, offset {x0-xmax:.3f}")
print("KR   j2   D_j   a0   a [bohr^3/2]   b [Ha bohr^3/2]   b^2N [bohr^3]   fraction   delta [Ha]   delta^2N   cost [Ha]")
for x in (1.0, 2.0, 3.0, 4.0, x0, 5.0, 6.5):
    j = jn(2, x); Dj = x*jn(2, x, True)/j; a, b = match(d2, 2, x/R); a0 = j/u
    assert abs(b-R/2*u*j*(Du-Dj)) < 1e-8 and abs(a-R/2*ud*j*(Dj-Dud)) < 1e-7
    de = (Dj-Du)/Ddot
    assert abs(b/a0-de) < 1e-7 and abs(a-a0*(1-gam*de)) < 1e-6
    v = np.array([a, b]); Q = v@(d2['h']-El*d2['s'])@v
    assert abs(Q-(R/2*Du*j*j-gam*b*b)) < 1e-7
    print(f"{x:.3f} {j:.4f} {Dj:.3f} {a0:.4f} {a:.4f} {b:.5f} {b*b*N:.3e} {b*b*N/(a*a+b*b*N):.3f} {de:.4f} {de*de*N:.4f} {-gam*de*de:.4f}")

# augmented bases
m = int(np.sum(n2 <= NAUG)); K = g0*np.sqrt(n2[:m])
step = np.where(q > 0, -4*np.pi*R**3/Om*jn(1, q*R)/np.maximum(q*R, 1e-30), 1-4*np.pi*R**3/(3*Om))
SI = symmat(m, lambda n, d: step[n]); HI = symmat(m, lambda n, d: 0.5*g0**2*d*step[n])
chan = [(l, mu) for l in rad for mu in range(2, l+1, 4)]
ct, ph = reps[:m, 2]/np.sqrt(n2[:m]), np.arctan2(reps[:m, 1], reps[:m, 0])
T = {(l, mu): 4*np.pi*(-1)**(l//2)*np.sqrt(mult[:m]/Om)*lpmv(mu, l, ct)*np.sin(mu*ph)
     * np.sqrt((2*l+1)/(2*np.pi)*np.exp(gammaln(l-mu+1)-gammaln(l+mu+1))) for l, mu in chan}
def build(value_l, with_lo=True, laplace=False):
    los = [c for c in chan if c[0] in value_l] if with_lo else []
    n = m+len(los); H, S = np.zeros((n, n)), np.zeros((n, n))
    H[:m, :m] = SI*0.5*K[None, :]**2 if laplace else HI
    S[:m, :m] = SI
    for c in chan:
        l = c[0]; rd = rad[l]; v = np.zeros((n, 2))
        if l in value_l: v[:m, 0] = T[c]*jn(l, K*R)/rd['u']
        else: v[:m] = (match(rd, l, K)*T[c]).T
        if c in los:
            gl = rd['ud']/rd['u']; v[m+los.index(c)] = np.array([-gl, 1])/np.sqrt(gl*gl+rd['N'])
        hh = np.array([[El, 1], [0, El*rd['N']]]) if laplace else rd['h']
        H += v@hh@v.T; S += v@rd['s']@v.T
    return H, S
sch = {'LAPW': build([]), 'd': build([2]), 'all': build(list(rad)),
       'high': build([l for l in rad if l > 2]), 'nolo': build([2], False)}
assert np.abs(build([], laplace=True)[0]-sch['LAPW'][0]).max() < 1e-6
def solve(name, n):
    H, S = sch[name]; ix = np.r_[np.arange(int(np.sum(n2 <= n))), np.arange(m, len(H))]
    return eigh(H[np.ix_(ix, ix)], S[np.ix_(ix, ix)])
shells = np.unique(n2[:m]); RK = R*g0*np.sqrt(shells)
err = {k: np.array([solve(k, n)[0][0]-Eref for n in shells]) for k in sch}
assert np.all(err['all'] <= err['d']+1e-9) and np.all(err['d'] <= err['LAPW']+1e-9)
assert np.all(err['high'] <= err['LAPW']+1e-9) and np.all(err['all'] > -3e-6)
print("RKmax   error LAPW   APW+lo(d)   APW+lo(all l)   [mHa]")
for x in range(3, 13):
    i = np.where(RK <= x)[0][-1]
    print(f"{RK[i]:.2f} {1e3*err['LAPW'][i]:.4f} {1e3*err['d'][i]:.4f} {1e3*err['all'][i]:.4f}")
assert err['all'][-1] < 2e-5 and err['LAPW'][-1] < 1e-4
ii = np.arange(-mx, mx+1); alln = (ii[:, None, None]**2+ii[None, :, None]**2+ii[None, None, :]**2).ravel()
shifts = []
for tol in (1e-2, 1e-3, 1e-4):
    iL, iA = np.where(err['LAPW'] < tol)[0][0], np.where(err['d'] < tol)[0][0]
    shifts.append(RK[iL]-RK[iA])
    print(f"tol {tol*1e3:g} mHa: RKmax LAPW {RK[iL]:.2f} ({np.sum(alln <= shells[iL])} PW), "
          f"APW+lo(d) {RK[iA]:.2f} ({np.sum(alln <= shells[iA])} PW), shift {shifts[-1]:.2f}")
print(f"mean shift in RKmax = {np.mean(shifts):.2f}")
assert min(shifts) >= 0 and 0.3 < np.mean(shifts) < 2.5

# penalty, constraint equation and causal controls at one cutoff
i = np.where(RK <= 6.5)[0][-1]; n = shells[i]; k = int(np.sum(n2 <= n))
En, X = solve('d', n); E1 = En[0]; c = X[:k, 0]; eps = E1-El
Tb = (T[(2, 2)]*match(d2, 2, K)[1])[:k]
F = c@(T[(2, 2)]*jn(2, K*R))[:k]; B = c@Tb; clo = X[k, 0]/np.sqrt(gam**2+N)
cstar = eps*gam*(F/u)/(gam+eps*(gam**2+N)); kap = -gam-eps*(gam**2+N)
assert abs(clo-cstar) < 1e-7+1e-5*abs(cstar)
HL, SL = sch['LAPW'][0][:k, :k], sch['LAPW'][1][:k, :k]
pen = c@(HL-E1*SL)@c
assert abs(pen-kap*(B-cstar)**2) < 1e-8+1e-5*pen
jump = c@(T[(2, 2)]*K*jn(2, K*R, True))[:k]-((F/u-gam*clo)*d2['up']+clo*d2['udp'])
assert abs(jump+2*(B-clo)/(R*R*u)) < 1e-7
p2 = (np.r_[-Tb, 1/np.sqrt(gam**2+N)]@X)**2
Eroot = brentq(lambda E: np.sum(p2/(En-E)), E1+1e-12, En[1]-1e-9, xtol=1e-13)
EL = err['LAPW'][i]+Eref; G = np.sum(p2[1:]/(En[1:]-E1))
assert abs(Eroot-EL) < 1e-8 and EL <= E1+pen/(c@SL@c)+1e-10
sg = np.sign(F)
print(f"at RKmax = {RK[i]:.2f}: E APW+lo(d) = {E1:.6f} Ha, E LAPW = {EL:.6f} Ha, eps = {eps:.6f} Ha")
print(f"F/u = {sg*F/u:.5f}, c* = {sg*cstar:.6f} Ha, B = {sg*B:.6f} Ha, B^2 N = {B*B*N:.3e}, c*^2 N = {cstar**2*N:.3e}")
print(f"kappa = {kap:.4f} 1/Ha, penalty = {pen*1e3:.3f} mHa, LAPW norm = {c@SL@c:.4f}, |slope jump| = {abs(jump):.5f} bohr^-5/2")
print(f"G = {G:.4f} Ha, 1/kappa = {1/kap:.4f} Ha, (B-c*)^2/G = {p2[0]/G*1e3:.4f} mHa, true gap = {(EL-E1)*1e3:.4f} mHa = {(EL-E1)*eV*1e3:.2f} meV")
gain = {s: err['LAPW'][i]-err[s][i] for s in sch}
print(f"gain over LAPW [mHa]: all l {gain['all']*1e3:.4f}, d only {gain['d']*1e3:.4f}, "
      f"l>=4 only {gain['high']*1e3:.4f}, d value-matched without lo {gain['nolo']*1e3:.4f}")
assert gain['d'] > 0.7*gain['all'] and gain['high'] < 0.3*gain['all']
assert abs(gain['nolo']-gain['d']) < 0.2*gain['d']
print("ALL CHECKS PASSED")
```

Printed output:

```
a = 8.0 bohr, R = 2.0 bohr, V0 = 17.0 Ha, lmax = 22
plane-wave level above the reference [microHa]: 6.171 at R*K = 22.2, 0.098 at R*K = 25.3, 0.001 at R*K = 28.5
plane-wave reference E = -0.370324 Ha = -10.0770 eV at R*K = 31.4; El = -0.370 Ha
u(R) = 0.14287 bohr^-3/2, udot(R) = -1.03460 bohr^-3/2/Ha, N = 0.98458 Ha^-2, N^-1/2 = 1.0078 Ha
D_u = -3.7493, D_udot = 3.0161, dD/dE = -48.993 1/Ha, R u^2/2 = 0.02041 Ha, gamma = -7.2416 1/Ha
E_Dirichlet = -0.23448 Ha, E_lo = -0.23445 Ha
KR: max of j2 3.342, D_j=-3 at 4.493, D_j=D_u at 4.643, offset 1.301
KR   j2   D_j   a0   a [bohr^3/2]   b [Ha bohr^3/2]   b^2N [bohr^3]   fraction   delta [Ha]   delta^2N   cost [Ha]
1.000 0.0620 1.855 0.4342 0.0745 -0.04967 2.429e-03 0.304 -0.1144 0.0129 0.0948
2.000 0.1984 1.388 1.3890 0.3343 -0.14565 2.089e-02 0.158 -0.1049 0.0108 0.0796
3.000 0.2986 0.473 2.0903 0.7859 -0.18013 3.195e-02 0.049 -0.0862 0.0073 0.0538
4.000 0.2763 -1.319 1.9338 1.2391 -0.09593 9.061e-03 0.006 -0.0496 0.0024 0.0178
4.643 0.1946 -3.749 1.3618 1.3618 0.00000 1.767e-30 0.000 0.0000 0.0000 0.0000
5.000 0.1347 -6.529 0.9430 1.3305 0.05350 2.818e-03 0.002 0.0567 0.0032 0.0233
6.500 -0.1001 6.427 -0.7006 0.3532 0.14551 2.085e-02 0.143 -0.2077 0.0425 0.3124
RKmax   error LAPW   APW+lo(d)   APW+lo(all l)   [mHa]
2.72 836.5172 98.1370 98.1367
3.85 411.9197 50.4318 50.4311
4.97 138.1702 24.2198 24.2196
5.88 26.4076 7.0373 7.0357
6.85 9.9068 3.2329 3.2314
7.85 2.5439 1.0005 1.0003
8.89 0.5418 0.2468 0.2467
9.93 0.1099 0.0562 0.0562
11.00 0.0194 0.0109 0.0109
11.96 0.0039 0.0023 0.0023
tol 10 mHa: RKmax LAPW 6.85 (365 PW), APW+lo(d) 5.88 (251 PW), shift 0.97
tol 1 mHa: RKmax LAPW 8.46 (691 PW), APW+lo(d) 8.01 (587 PW), shift 0.45
tol 0.1 mHa: RKmax LAPW 10.06 (1141 PW), APW+lo(d) 9.42 (925 PW), shift 0.63
mean shift in RKmax = 0.68
at RKmax = 6.48: E APW+lo(d) = -0.365178 Ha, E LAPW = -0.352766 Ha, eps = 0.004822 Ha
F/u = 0.94857, c* = 0.004743 Ha, B = -0.032954 Ha, B^2 N = 1.069e-03, c*^2 N = 2.214e-05
kappa = 6.9840 1/Ha, penalty = 9.924 mHa, LAPW norm = 0.5389, |slope jump| = 0.13193 bohr^-5/2
G = 0.1142 Ha, 1/kappa = 0.1432 Ha, (B-c*)^2/G = 12.4409 mHa, true gap = 12.4125 mHa = 337.76 meV
gain over LAPW [mHa]: all l 12.4248, d only 12.4125, l>=4 only 0.0540, d value-matched without lo 12.2443
ALL CHECKS PASSED
```
